\section*{Kato's Inequality and the Critical Charge of the Spinless Relativistic Coulomb Operator}

\section{What scaling decides}

Compress a wave function by a factor $\lambda>0$ without changing its norm, $\psi_\lambda(\mathbf x)=\lambda^{3/2}\psi(\lambda\mathbf x)$. Lengths shrink by $\lambda$ and momenta grow by $\lambda$, so
\begin{equation}
\langle r^{-1}\rangle_{\psi_\lambda}=\lambda\langle r^{-1}\rangle_\psi,\qquad
\langle |p|\rangle_{\psi_\lambda}=\lambda\langle |p|\rangle_\psi .
\label{eq:scaling}
\end{equation}
The ratio $\langle r^{-1}\rangle/\langle|p|\rangle$ is therefore unchanged by scaling, so the best bound on the Coulomb energy in terms of $\langle|p|\rangle$ alone is linear, $\langle r^{-1}\rangle\le C\langle|p|\rangle$, where the pure number $C$ is the supremum of that ratio. Scaling neither fixes that number nor shows that it is finite.

The same argument shows why a critical charge can exist, provided $C$ is finite. The nonrelativistic kinetic energy grows as $\lambda^2$ and outruns the Coulomb attraction under compression. The relativistic kinetic energy grows only as $\lambda$ at high momentum, the same rate as the attraction. Which of the two wins depends on the dimensionless product $Z\alpha$.

We use Hartree atomic units, in which $c=1/\alpha$, and work in three dimensions. Write $r=|\mathbf x|$, $p=|\mathbf p|$, and
\begin{equation}
\phi(\mathbf p)=(2\pi)^{-3/2}\int e^{-i\mathbf p\cdot\mathbf x}\psi(\mathbf x)\,d^3x .
\label{eq:fourier}
\end{equation}
Brackets denote quadratic forms, $\langle r^{-1}\rangle=\int|\psi|^2r^{-1}d^3x$ and $\langle|p|\rangle=\int p|\phi|^2d^3p$, whether or not $\psi$ is normalized. The form domain $H^{1/2}$ consists of the $\psi$ with $\int(1+p)|\phi|^2d^3p<\infty$. The claim, Kato's inequality, is
\begin{equation}
\langle r^{-1}\rangle\le\frac{\pi}{2}\langle|p|\rangle ,\qquad \psi\in H^{1/2},
\label{eq:kato}
\end{equation}
where $\pi/2$ cannot be lowered and equality requires $\psi=0$.

\section{The Coulomb form in momentum space}

Let $\psi$ first be a Schwartz function (smooth and, with all derivatives, rapidly decreasing). Inverting (\ref{eq:fourier}) for $\psi$ and $\psi^*$ and setting $\mathbf q=\mathbf p+\mathbf k$ gives
\begin{equation}
|\psi(\mathbf x)|^2=\frac1{(2\pi)^3}\int e^{i\mathbf k\cdot\mathbf x}g(\mathbf k)\,d^3k,\qquad
g(\mathbf k)=\int\phi^*(\mathbf p)\phi(\mathbf p+\mathbf k)\,d^3p .
\label{eq:density}
\end{equation}
The singular function $1/r$ is a superposition of Gaussians,
\begin{equation}
\frac1r=\frac2{\sqrt\pi}\int_0^\infty e^{-s^2r^2}ds,\qquad
\int e^{i\mathbf k\cdot\mathbf x}e^{-s^2r^2}d^3x=\frac{\pi^{3/2}}{s^3}e^{-k^2/4s^2}.
\label{eq:gauss}
\end{equation}
With $u=1/s$ we have $s^{-3}ds\to u\,du$, apart from the reversal of limits, so
\begin{equation}
\frac{2}{\sqrt\pi}\,\pi^{3/2}\int_0^\infty\frac{e^{-k^2/4s^2}}{s^3}ds
=2\pi\int_0^\infty u e^{-k^2u^2/4}du=\frac{4\pi}{k^2}.
\label{eq:transform}
\end{equation}
The orders of integration may be exchanged because $g$ is rapidly decreasing and $k^{-2}$ is integrable at the origin in three dimensions. Multiplying (\ref{eq:density}) by $1/r$ and integrating gives the prefactor $4\pi/(2\pi)^3=1/(2\pi^2)$:
\begin{equation}
\langle r^{-1}\rangle=\frac1{2\pi^2}\iint
\frac{\phi^*(\mathbf p)\phi(\mathbf q)}{|\mathbf p-\mathbf q|^2}\,d^3p\,d^3q .
\label{eq:coulomb}
\end{equation}

\section{The weight integral}

The proof needs
\begin{equation}
W(p)=\int\frac{d^3q}{q^2|\mathbf p-\mathbf q|^2}.
\end{equation}
Let $t$ be the cosine of the angle between $\mathbf p$ and $\mathbf q$. The angular integral is
\begin{equation}
2\pi\int_{-1}^{1}\frac{dt}{p^2+q^2-2pqt}
=\frac{\pi}{pq}\ln\frac{(p+q)^2}{(p-q)^2}
=\frac{2\pi}{pq}\ln\left|\frac{p+q}{p-q}\right| .
\label{eq:angular}
\end{equation}
The radial measure $q^2dq$ cancels the weight $1/q^2$. With $x=q/p$,
\begin{equation}
W(p)=\frac{2\pi}{p}J,\qquad
J=\int_0^\infty\ln\left|\frac{1+x}{1-x}\right|\frac{dx}{x}.
\end{equation}
The substitution $x\to1/x$ maps the part with $x>1$ onto the part with $x<1$ and leaves the integrand unchanged. For $0<x<1$ the logarithm is $2\sum_{n\,\mathrm{odd}}x^n/n$, where $n$ runs over positive odd integers. Its terms are positive and may be integrated one by one:
\begin{equation}
J=4\sum_{n\,\mathrm{odd}}\frac1{n^2}
=4\left(1-\frac14\right)\frac{\pi^2}{6}=\frac{\pi^2}{2},
\qquad W(p)=\frac{\pi^3}{p}.
\label{eq:weight}
\end{equation}

\section{An identity for the gap}

Expanding a square gives
\begin{equation}
\frac{|p^2\phi(\mathbf p)-q^2\phi(\mathbf q)|^2}{p^2q^2}
=\frac{p^2}{q^2}|\phi(\mathbf p)|^2+\frac{q^2}{p^2}|\phi(\mathbf q)|^2
-2\,\mathrm{Re}\,\phi^*(\mathbf p)\phi(\mathbf q).
\label{eq:square}
\end{equation}
Divide by $|\mathbf p-\mathbf q|^2$ and integrate over both momenta. By (\ref{eq:weight}) the first term gives $\int p^2|\phi|^2(\pi^3/p)\,d^3p=\pi^3\langle|p|\rangle$, and the second gives the same by symmetry. The left side of (\ref{eq:square}) is nonnegative for any phases of $\phi$, so the cross term is bounded in modulus by the first two terms and converges absolutely. By (\ref{eq:coulomb}) it integrates to $-2(2\pi^2)\langle r^{-1}\rangle$. Multiplication by $1/(4\pi^2)$ yields
\begin{equation}
\frac{\pi}{2}\langle|p|\rangle-\langle r^{-1}\rangle
=\frac1{4\pi^2}\iint
\frac{|p^2\phi(\mathbf p)-q^2\phi(\mathbf q)|^2}
{p^2q^2|\mathbf p-\mathbf q|^2}\,d^3p\,d^3q\ge0 .
\label{eq:gap}
\end{equation}
This proves (\ref{eq:kato}) for Schwartz functions.

For general $\psi\in H^{1/2}$, choose Schwartz functions $\psi_n\to\psi$ in $H^{1/2}$, passing to a subsequence that converges almost everywhere. Fatou's lemma gives
\begin{equation}
\langle r^{-1}\rangle_\psi\le\liminf_n\langle r^{-1}\rangle_{\psi_n}
\le\frac{\pi}{2}\lim_n\langle|p|\rangle_{\psi_n}
=\frac{\pi}{2}\langle|p|\rangle_\psi .
\end{equation}
The identity extends as well. Inequality (\ref{eq:kato}) applied to $\psi-\psi_n$ shows that $r^{-1/2}\psi_n\to r^{-1/2}\psi$ in $L^2$, so the left side of (\ref{eq:coulomb}) converges. For the right side, the Cauchy--Schwarz inequality and (\ref{eq:weight}) give, for two functions $\phi$ and $\chi$,
\begin{align}
\iint\frac{|\phi(\mathbf p)\chi(\mathbf q)|}{|\mathbf p-\mathbf q|^2}d^3p\,d^3q
&=\iint\frac{p|\phi(\mathbf p)|}{q|\mathbf p-\mathbf q|}\,
\frac{q|\chi(\mathbf q)|}{p|\mathbf p-\mathbf q|}\,d^3p\,d^3q\notag\\
&\le\pi^3\left(\int p|\phi|^2d^3p\right)^{1/2}
\left(\int p|\chi|^2d^3p\right)^{1/2}.
\end{align}
The double integral is thus continuous in the $H^{1/2}$ norm. Hence (\ref{eq:coulomb}), and with it (\ref{eq:gap}), holds on all of $H^{1/2}$.

If the gap vanishes, $p^2\phi(\mathbf p)=q^2\phi(\mathbf q)$ for almost all pairs, so $\phi=A/p^2$ with a constant $A$. Then
\begin{equation}
\langle|p|\rangle=4\pi|A|^2\int_0^\infty\frac{dp}{p},
\end{equation}
which diverges at both ends unless $A=0$. No nonzero function in the form domain attains equality. The excluded function corresponds to $\psi\propto1/r$, by (\ref{eq:transform}). Each factor of $e$ in momentum contributes equally to its $\langle|p|\rangle$, which suggests cutting it off at both ends to approach equality.

\section{The constant is sharp}

For an s wave write $\phi(\mathbf p)=f(p)/\sqrt{4\pi}$, and set $p=e^u$, $q=e^v$ and $F(u)=p^2f(p)$. Integrating (\ref{eq:coulomb}) over angles with (\ref{eq:angular}) gives
\begin{equation}
\langle r^{-1}\rangle=\frac1\pi\int_0^\infty\!\!\int_0^\infty
pq\,f(p)f(q)\ln\left|\frac{p+q}{p-q}\right|dp\,dq
\end{equation}
for real $f$. Since $dp=p\,du$, this becomes
\begin{equation}
\langle r^{-1}\rangle=\frac1\pi\iint F(u)F(v)K(u-v)\,du\,dv,\qquad
\langle|p|\rangle=\int F^2du,
\label{eq:logform}
\end{equation}
with $K(t)=\ln\coth(|t|/2)$. Scale invariance has become translation invariance in $u$. Putting $x=e^t$ in $J$ shows that $\int_{-\infty}^{\infty}K\,dt=\pi^2/2$.

Now let $F=1$ for $0<u<L$ and $F=0$ elsewhere, that is, $f=p^{-2}$ for $1<p<e^L$. This $\phi$ is bounded with bounded support and lies in $H^{1/2}$. Here $\langle|p|\rangle=L$, and for fixed $t=u-v$ the overlap of the two intervals has length $L-|t|$, so
\begin{equation}
\frac{\langle r^{-1}\rangle}{\langle|p|\rangle}
=\frac{2}{\pi L}\left[\int_0^\infty(L-t)K\,dt+\int_L^\infty(t-L)K\,dt\right].
\end{equation}
For $t>0$, $K=2\sum_{n\,\mathrm{odd}}e^{-nt}/n$. Therefore
\begin{align}
\int_0^\infty tK\,dt&=2\sum_{n\,\mathrm{odd}}\frac1{n^3}
=2\left(1-\frac18\right)\zeta(3)=\frac74\zeta(3),\\
\int_L^\infty(t-L)K\,dt&=2\sum_{n\,\mathrm{odd}}\frac{e^{-nL}}{n^3}.
\end{align}
Together with $\int_0^\infty K\,dt=\pi^2/4$ these give
\begin{equation}
\frac{\langle r^{-1}\rangle}{\langle|p|\rangle}
=\frac{\pi}{2}-\frac{7\zeta(3)}{2\pi L}
+\frac4{\pi L}\sum_{n\,\mathrm{odd}}\frac{e^{-nL}}{n^3}
\longrightarrow\frac{\pi}{2}\qquad(L\to\infty).
\label{eq:sharp}
\end{equation}
No smaller constant can replace $\pi/2$.

For this sharply cut-off trial function the approach is slow, because its shortfall decreases only as $1/L$, while $L$ is the logarithm of the momentum range. Equation (\ref{eq:sharp}) gives ratios 1.305, 1.437, 1.504 and 1.537 for $L=5$, 10, 20 and 40. Even the last, with momenta spanning a factor $e^{40}$, lies 2.1\% below $\pi/2=1.5708$.

\section{Hydrogen functions}

The hydrogen 1s function has radial part $2e^{-r}$, so $\langle r^{-1}\rangle=4\int_0^\infty re^{-2r}dr=1$. Its momentum function is
\begin{equation}
f(p)=\sqrt{\frac2\pi}\int_0^\infty r^2\frac{\sin pr}{pr}\,2e^{-r}dr
=\sqrt{\frac2\pi}\frac{4}{(1+p^2)^2},
\end{equation}
because $\int_0^\infty r e^{-r}\sin(pr)\,dr=\mathrm{Im}\,(1-ip)^{-2}=2p/(1+p^2)^2$. With $y=p^2$,
\begin{equation}
\langle|p|\rangle=\frac{32}{\pi}\int_0^\infty\frac{p^3dp}{(1+p^2)^4}
=\frac{16}{\pi}\int_0^\infty\frac{y\,dy}{(1+y)^4}
=\frac{16}{\pi}\left(\frac12-\frac13\right)=\frac8{3\pi}=0.8488 .
\end{equation}
Thus $(\pi/2)\langle|p|\rangle=4/3$, and the gap is $1/3$ in atomic units. The square in (\ref{eq:gap}) gives the same number by another route. For s waves (\ref{eq:logform}) turns it into
\begin{equation}
\frac1{2\pi}\iint[F(u)-F(v)]^2K(u-v)\,du\,dv .
\end{equation}
The trapezoidal rule on $-16\le u,v\le16$ with spacing 0.04 gives 0.33333. The ratio $\langle r^{-1}\rangle/\langle|p|\rangle$ is 1.178, well below $\pi/2$: the 1s function is concentrated near one momentum scale, whereas a near-optimal function spreads over many.

\section{The relativistic Coulomb operator}

Consider one spinless particle of unit mass and a fixed point charge $Z>0$, described by
\begin{equation}
H=T-\frac Zr,\qquad T=\sqrt{c^2p^2+c^4}-c^2 .
\label{eq:H}
\end{equation}
Define $a=\pi Z\alpha/2=\pi Z/(2c)$ and suppose $a\le1$. The Cauchy--Schwarz inequality for the vectors $(cp,c^2)$ and $(a,\sqrt{1-a^2})$ gives
\begin{equation}
\sqrt{c^2p^2+c^4}\ge acp+\sqrt{1-a^2}\,c^2 .
\end{equation}
Kato's inequality gives $Z\langle r^{-1}\rangle\le(\pi Z/2)\langle|p|\rangle=ac\langle|p|\rangle$. The terms linear in $p$ cancel, and for normalized $\psi$
\begin{equation}
\langle H\rangle\ge-c^2\left(1-\sqrt{1-a^2}\right),\qquad Z\alpha\le\frac2\pi .
\label{eq:lower}
\end{equation}

If $a<1$, then $cp\le T+c^2$ implies $Z\langle r^{-1}\rangle\le a\langle T\rangle+ac^2\|\psi\|^2$. The attraction is a form perturbation of $T$ with relative bound below one, so the KLMN theorem associates a unique self-adjoint operator with the form. At $a=1$, $H$ still maps Schwartz functions into $L^2$, since $r^{-2}$ is locally integrable. It is symmetric and bounded below there, and it has a Friedrichs extension. These statements do not decide whether $H$ is essentially self-adjoint on Schwartz functions.

Now let $Z\alpha>2/\pi$. By (\ref{eq:sharp}) there is an $L$ for which the cutoff function has $\langle r^{-1}\rangle/\langle|p|\rangle>1/(Z\alpha)$. Normalize it and scale its momenta by $\lambda$. Because $\sqrt{c^2p^2+c^4}\le cp+c^2$, (\ref{eq:scaling}) gives
\begin{equation}
\langle H\rangle_\lambda\le
\lambda\left(c\langle|p|\rangle-Z\langle r^{-1}\rangle\right)
\longrightarrow-\infty\qquad(\lambda\to\infty).
\label{eq:collapse}
\end{equation}
The form is therefore bounded below if and only if
\begin{equation}
Z\alpha\le\frac2\pi=0.63662,\qquad
Z\le\frac{2}{\pi\alpha}=87.24 .
\end{equation}
The mass does not enter this threshold, because collapse happens at momenta where the mass is negligible. The point charge is essential: a finite charge distribution with a bounded potential gives an operator bounded below for every $Z$, since $T\ge0$.

The inequality also applies to spinors. Let $D$ be the free Dirac operator and let $\psi$ lie in its positive-energy subspace, where $D$ acts as $\sqrt{c^2p^2+c^4}$. Applying (\ref{eq:kato}) to each of the four components shows that the projected form $\langle\psi,(D-Z/r)\psi\rangle$ is bounded below for $Z\alpha\le2/\pi$. The converse does not follow, because the scalar trial function of (\ref{eq:collapse}) does not by itself supply a spinor in that subspace.

\section{Stability and collapse in numbers}

The s-wave energies of (\ref{eq:H}) can be found on a momentum grid. Put $F=\sqrt p\,w$, so that the norm is $\int w^2du$. By (\ref{eq:logform}) the Coulomb term has the kernel $-(Z/\pi)\sqrt{pq}\,K(u-v)$, and $T$ is diagonal. The trapezoidal rule with spacing $h=0.05$ turns this into a matrix. Near $t=0$, $K\simeq\ln2-\ln|t|$. Stirling's formula for $\sum_j\ln(jh)$ shows that the rule integrates $-\ln|t|$ correctly, up to terms that vanish as the number of points grows, when the point $t=0$ carries the value $-\ln(h/2\pi)$. The diagonal value of $K$ is therefore $\ln(4\pi/h)$.

For hydrogen, with $-14\le\ln(p/c)\le8$, the lowest eigenvalue is $-0.50003$ hartree. The 1s function gives the expectation value $-0.50003$ hartree by quadrature, and the lower bound (\ref{eq:lower}) is $-1.2337$ hartree. The bound is safe but not close. For $c\to\infty$ it tends to $-c^2a^2/2=-\pi^2Z^2/8$, whereas the nonrelativistic ground-state energy is $-Z^2/2$.

Two round charges on either side of the threshold behave differently as the largest momentum $p_{\max}$ is raised, with the lower end held at $\ln(p/c)=-10$:
\begin{center}
\begin{tabular}{ccc}
$\ln(p_{\max}/c)$ & $Z=80$ (hartree) & $Z=100$ (hartree)\\
10 & $-5312$ & $-3.08\times10^{5}$\\
15 & $-5318$ & $-4.30\times10^{7}$\\
20 & $-5318$ & $-6.38\times10^{9}$
\end{tabular}
\end{center}
For $Z=80$, $Z\alpha=0.584$ and the energy settles, above the lower bound of $-11289$ hartree. For $Z=100$, $Z\alpha=0.730$ and it keeps falling. These $Z=100$ entries depend on the spacing. The last grid point carries the full weight $h$, so the effective cutoff is about $p_{\max}e^{h/2}$, and the energy is nearly proportional to the cutoff, as explained below. The entries are therefore about 2.5\% larger in magnitude than the $h\to0$ values $-3.01\times10^{5}$, $-4.19\times10^{7}$ and $-6.22\times10^{9}$ hartree. In either set the last step multiplies the energy by 148, close to the factor $e^5$ by which the cutoff grew. This is the scaling expected once the mass and the lower cutoff are negligible, since $p_{\max}$ is then the only scale left and the energy must be proportional to $cp_{\max}$.

A single trial function shows the collapse without a grid of eigenvalues. Take $L=10$ and $Z=100$. The squared norm of the cutoff function is $\int_1^{e^L}p^{-2}dp=1-e^{-L}$, very nearly one, so
\begin{equation}
\langle|p|\rangle-Z\alpha\langle r^{-1}\rangle
\simeq10\,(1-0.7297\times1.4369)\simeq-0.485 .
\end{equation}
When the lower cutoff is moved from 1 to $\mu c$, (\ref{eq:collapse}) bounds the energy above by $-0.485\,\mu c^2$, about $-9116\,\mu$ hartree. Quadrature with the full square root gives $-2.37\times10^4$, $-1.09\times10^5$ and $-9.30\times10^5$ hartree for $\mu=1$, 10 and 100. Each lies below its bound, and the last is within about 2\% of it, as expected when the mass has little influence.
